Madelung constants of rocksalt, caesium chloride and zincblende by Ewald summation

**Question**

I have to compute the Madelung constants of rocksalt, caesium chloride and zincblende by Ewald summation. The exercise gives the targets 1.747565, 1.762675 and 1.638055, referred to the nearest-neighbour distance d.

I first tried rocksalt the obvious way, adding q/r over all ions inside a sphere around one ion. It does not settle. For sphere radii between 20 d and 25 d my estimates run from about −17.6 to 16.0.

I then found the Ewald formula, with one sum over ions and one over reciprocal-lattice vectors, but I cannot justify it. Why may the G = 0 term be dropped, when it looks infinite? Why is something subtracted for the ion itself? Does the factor ½ in the energy belong in the Madelung constant? And how many terms do I need if I want to do this by hand?

**Answer**

**What is being computed**

Take point charges +e and −e on a perfect, infinite crystal. Measure lengths in d, charges q in e, potentials in e/(4πε₀d) and energies in e²/(4πε₀d). The Madelung constant M is defined by the energy per ion pair,

E = −M (in units of e²/(4πε₀d)).

Let φ₊ and φ₋ be the potentials at a positive and at a negative ion, each due to all the other ions. Adding charge times potential over the ions counts every pair twice, so

E = ½ [(+1)φ₊ + (−1)φ₋] = ½ (φ₊ − φ₋).

Two conventions fix the potential. It is periodic, which excludes a uniform field, and its average over a cell is zero. Two periodic solutions of Poisson's equation for the same charges can differ by no more than a constant, and the zero average fixes that constant. The energy does not depend on this choice, because a constant cancels in φ₊ − φ₋.

The absence of a uniform field is a physical condition. A finite block built by repeating a cell with a dipole moment can carry charge on its faces, and the field of that charge adds an energy that depends on the sample. It is not part of M.

In all three structures a symmetry operation exchanges the two kinds of ion. In rocksalt it is a shift by d along a cube edge, in caesium chloride a shift by half the body diagonal, and in zincblende an inversion through the midpoint of a nearest-neighbour bond. The surroundings of a negative ion are therefore those of a positive ion with all charges reversed, so φ₋ = −φ₊. Then

E = ½ (φ₊ + φ₊) = φ₊, and M = −φ₊.

The ½ has been used up: one site potential gives the energy of a whole pair.

**Why your spheres do not settle**

In rocksalt the squared distances are integers, r² = N. With one ion per volume d³, a sphere with r² ≤ N holds about (4π/3)N^(3/2) ions. The derivative with respect to N gives the average population of a shell, 2π√N. All ions of a shell carry the same charge: an ion at (x, y, z) in units of d has the sign (−1)^(x+y+z) relative to the central ion, and x+y+z has the same parity as x²+y²+z² = N. Nothing cancels within a shell, so, dividing by r = √N, the average size of a shell's contribution is 2π, however far out you go. A series whose terms do not tend to zero cannot converge, so larger spheres will not help.

**Splitting the Coulomb potential**

Write

1/r = erfc(ηr)/r + erf(ηr)/r,

which holds for any η > 0 because erfc = 1 − erf. The first part falls off fast and can be summed over ions. The second part is smooth, and it is the potential of a unit charge spread out as a Gaussian,

ρ(r) = (η³/π^(3/2)) exp(−η²r²).

To see this, add the potential of the charge inside radius r to that of the shells outside:

V(r) = (1/r) ∫₀^r 4πs²ρ(s) ds + ∫_r^∞ 4πsρ(s) ds.

The outer integral is elementary:

∫_r^∞ 4πsρ ds = (4η³/√π) · exp(−η²r²)/(2η²) = (2η/√π) exp(−η²r²).

For the inner one, integrate s · [s exp(−η²s²)] by parts:

∫₀^r s² exp(−η²s²) ds = −r exp(−η²r²)/(2η²) + √π erf(ηr)/(4η³).

Multiplying by 4η³/√π gives the enclosed charge,

erf(ηr) − (2ηr/√π) exp(−η²r²).

After division by r, its second term cancels the outer integral, which leaves V(r) = erf(ηr)/r. At the centre no charge is enclosed, and the outer integral gives

V(0) = 2η/√π.

**The smooth part in reciprocal space**

Let the cell have volume Ω and contain charges q_j at positions τ_j. The Gaussians form a periodic charge density, so it can be expanded in plane waves exp(iG·r). One Gaussian has the transform

∫ ρ(r) exp(−iG·r) d³r = exp(−G²/4η²).

This follows direction by direction from completing the square,

−η²x² − iG_x x = −η²(x + iG_x/2η²)² − G_x²/4η²,

since the shifted Gaussian integrates to √π/η and cancels the normalisation η/√π. The density coefficient is therefore

ρ_G = (1/Ω) exp(−G²/4η²) Σ_j q_j exp(−iG·τ_j).

Poisson's equation in these units is ∇²V = −4πρ. For a plane wave ∇² gives −G², so V_G = 4πρ_G/G² for G ≠ 0. At the site of ion i, the terms for G and −G combine into cosines:

V_smooth(τ_i) = (4π/Ω) Σ_{G≠0} S_i(G) exp(−G²/4η²)/G²,

S_i(G) = Σ_j q_j cos[G·(τ_i − τ_j)].

**The G = 0 term**

At G = 0 Poisson's equation reads 0 · V₀ = 4πρ₀. Since the cell is neutral, ρ₀ = 0, and the equation becomes 0 = 0. The coefficient V₀ is undetermined, not infinite; it is the free constant in the potential.

To fix it, require the complete potential to have zero average. The short-range part has the average (1/Ω) Σ_j q_j ∫ erfc(ηr)/r d³r. Integration by parts gives

∫₀^∞ 4πr erfc(ηr) dr = 4π ∫₀^∞ (r²/2)(2η/√π) exp(−η²r²) dr = 4π · 1/(4η²) = π/η².

The average is thus π(Σ_j q_j)/(η²Ω), which is zero for a neutral cell. Hence V₀ = 0, and the term can be omitted.

Neutrality is essential here. If the point charges had a total Q per cell, balanced by a uniform background, the same condition would require V₀ = −πQ/(η²Ω). This matters in a plane-wave calculation when the positive ion cores are summed separately from the electrons.

**The self term**

The sum over ions leaves out ion i. The sum over G uses the full periodic density, which includes the Gaussian centred on ion i. An ion does not act on itself, so the central potential of that Gaussian, q_i · 2η/√π, must be subtracted:

φ_i = Σ′ q_j erfc(ηr_j)/r_j + (4π/Ω) Σ_{G≠0} S_i exp(−G²/4η²)/G² − 2ηq_i/√π.

The prime means that ion i is omitted, and r_j is the distance from it. For a positive ion q_i = +1. With M = −φ₊ every sign reverses:

M = 2η/√π − Σ′ q_j erfc(ηr_j)/r_j − (4π/Ω) Σ_{G≠0} S₊ exp(−G²/4η²)/G².

The result does not depend on η, because the split is an identity and the zero average holds for every η. The separate parts do depend on η and have no physical meaning of their own. A small η makes the ion sum long; a large η makes the G sum long.

**Geometry of the three crystals**

Place a positive ion at the origin and the negative ion of the cell at τ. Then S₊ = 1 − cos(G·τ), with G = (2π/a)(h, k, l) and cubic edge a.

Rocksalt and zincblende have a face-centred cubic lattice. Its shortest translations are (a/2)(0,1,1), (a/2)(1,0,1) and (a/2)(1,1,0). G times each of them must be a multiple of 2π, so k+l, h+l and h+k must be even. The indices are therefore all even or all odd. The cell volume is a³/4.

Rocksalt: τ = (a/2)(1,0,0) has length 1, so a = 2 and Ω = 2. Here S₊ = 1 − cos(πh), which is 2 for all-odd indices and 0 for all-even ones.

Caesium chloride: the lattice is simple cubic and any integers h, k, l are allowed. τ = (a/2)(1,1,1) has length a√3/2 = 1, so a = 2/√3 = 1.1547 and Ω = a³ = 1.5396. Here S₊ = 1 − cos[π(h+k+l)], which is 2 if h+k+l is odd and 0 if it is even.

Zincblende: τ = (a/4)(1,1,1) has length a√3/4 = 1, so a = 4/√3 = 2.3094 and Ω = a³/4 = 3.0792. Here S₊ = 1 − cos[π(h+k+l)/2]. This is 1 for all-odd indices. For all-even indices it is 0 if h+k+l is a multiple of 4, and 2 otherwise.

**Rocksalt by hand**

Choose η = 1.5/d, for which both sums are short. The self term is the same for all three crystals:

2η/√π = 1.69256875.

A shell of n ions with charge q at distance r contributes −nq erfc(1.5r)/r to M. The six nearest neighbours are negative and the next twelve ions positive, so the first two shells give

+6 erfc(1.5) = +0.20336912,

−12 erfc(1.5√2)/√2 = −0.02290853.

The following shells are

r² = 3, 8 negative ions: +0.00110188
r² = 4, 6 positive ions: −0.00006627
r² = 5, 24 negative ions: +0.00002255
r² = 6, 24 positive ions: −0.00000199

The complete ion sum is +0.18151675.

In reciprocal space G² = π²(h²+k²+l²) and 4η² = 9. The eight vectors of type {111} have G² = 3π² and S₊ = 2, so they give

−(4π/2) · 8 · 2 · exp(−3π²/9)/(3π²) = −(32/3π) exp(−π²/3) = −0.12650488.

The 24 vectors of type {311} add −0.00001603, and the G sum is −0.12652091. Altogether

M = 1.69256875 + 0.18151675 − 0.12652091 = 1.74756459,

or 1.747565 to six decimals. Six ion shells and two G shells were enough: the self term and the listed shells alone give 1.74756460.

**Caesium chloride**

The ion shells are

r = 1.0000, 8 negative ions: +0.27115883
r = 1.1547, 6 positive ions: −0.07433552
r = 1.6330, 12 positive ions: −0.00390943
r = 1.9149, 24 negative ions: +0.00060976
r = 2.0000, 8 positive ions: −0.00008836

Three further shells contribute less than 3×10⁻⁶ each in size. The complete ion sum is +0.19343325. The second shell matters more than in rocksalt because it lies only 15 % farther out than the first.

The G shells are

{100}, 6 vectors, S₊ = 2: −0.12325099
{111}, 8 vectors, S₊ = 2: −0.00007604
{210}, 24 vectors, S₊ = 2: −0.00000019

with the complete sum −0.12332723. Hence

M = 1.69256875 + 0.19343325 − 0.12332723 = 1.76267477,

or 1.762675 to six decimals.

**Zincblende**

The ion shells are

r = 1.0000, 4 negative ions: +0.13557941
r = 1.6330, 12 positive ions: −0.00390943
r = 1.9149, 12 negative ions: +0.00030488
r = 2.3094, 6 positive ions: −0.00000250
r = 2.5166, 12 negative ions: +0.00000045

with the complete sum +0.13197280. The leading G shells are

{111}, 8 vectors, S₊ = 1: −0.12468115
{200}, 6 vectors, S₊ = 2: −0.06162550
{311}, 24 vectors, S₊ = 1: −0.00014161
{222}, 8 vectors, S₊ = 2: −0.00003802

The {220} vectors are absent because S₊ = 0. The {331} and {420} shells contribute about −1×10⁻⁷ each, and the complete G sum is −0.18648649. To six decimals,

M = 1.69256875 + 0.13197280 − 0.18648649 = 1.638055.

**Checks**

Changing η is a useful first check, because a wrong factor in one part would generally spoil the cancellation. For η = 1.0/d, 1.5/d and 2.5/d the computed values of M differ by about 10⁻¹⁵ at most. The next two checks do not use the Ewald split.

Your direct sum can also be repaired. Instead of one sharp sphere, average the results over the sphere radius, with a Gaussian weight of width w centred on a large radius R. An ion at distance r is then counted with the weight

f(r) = ½ erfc[(r − R)/w].

To see what this does, compare Fourier coefficients. The function f(r)/r has the transform (4π/G) ∫₀^∞ f(r) sin(Gr) dr. For R much larger than w, f(0) is practically 1, and integration by parts gives

(4π/G²) [1 − exp(−G²w²/4) cos(GR)].

The 1 is the Coulomb result. The other term is the effect of the cutoff. For a sharp sphere, w = 0, it oscillates with R undamped. Averaging over a sufficient width suppresses it, while neutrality removes the G = 0 term. With R = 14 d and w = 2.5 d, this purely real-space sum gives 1.74756459, 1.76267477 and 1.63805505, in agreement with Ewald summation to all printed digits.

For rocksalt one can also add the energies of all pairs in a finite cube. With 48 ions along each edge, −E per pair is 1.739292, about 0.5 % below M, because ions at the surface lack neighbours. Fitting cubes of 16 to 48 ions per edge with volume, face, edge, corner and corner–corner terms gives a volume part of 1.747565. This confirms the factor ½, since the cube energy counts each pair once. The numerical check carries out these checks.

**What the numbers mean**

For a round model distance d = 0.25 nm, e²/(4πε₀d) = 5.75986 eV. The electrostatic energies per ion pair are then

rocksalt: −1.747565 × 5.75986 eV = −10.066 eV
caesium chloride: −1.762675 × 5.75986 eV = −10.153 eV
zincblende: −1.638055 × 5.75986 eV = −9.435 eV

An isolated pair at the same distance would have −5.760 eV, so M is the factor by which the crystal binds a pair more strongly than that, within the point-charge model.

At equal d, caesium chloride has the lowest energy, but by less than 1 % relative to rocksalt. This does not decide which structure a compound adopts. The equilibrium distance can differ between structures, and short-range repulsion, polarisation and covalent bonding are missing from the model.

When comparing with other values, check the reference length. Since M/d is fixed by the energy, a constant referred to another length L, such as the cubic edge, equals M·L/d. For ions of charge ±Ze the constants stay the same and the energy is multiplied by Z².

Table of computed values

```
eta = 1.50 /d; self term in M = 1.69256875
dM: dimensionless shell contribution; n: shell population
rocksalt: a = 2.000000 d, Omega = 2.000000 d^3
 r=1.000000 d n=6 q=-1 dM=+0.20336912
 r=1.414214 d n=12 q=+1 dM=-0.02290853
 r=1.732051 d n=8 q=-1 dM=+0.00110188
 r=2.000000 d n=6 q=+1 dM=-0.00006627
 r=2.236068 d n=24 q=-1 dM=+0.00002255
 r=2.449490 d n=24 q=+1 dM=-0.00000199
 G=5.441398 /d n=8 S=+2 dM=-0.12650488
 G=10.419484 /d n=24 S=+2 dM=-0.00001603
 ion sum=+0.18151675, G sum=-0.12652091
 M Ewald=1.74756459, from listed shells=1.74756460
 M averaged direct sum=1.74756459
CsCl: a = 1.154701 d, Omega = 1.539601 d^3
 r=1.000000 d n=8 q=-1 dM=+0.27115883
 r=1.154701 d n=6 q=+1 dM=-0.07433552
 r=1.632993 d n=12 q=+1 dM=-0.00390943
 r=1.914854 d n=24 q=-1 dM=+0.00060976
 r=2.000000 d n=8 q=+1 dM=-0.00008836
 r=2.309401 d n=6 q=+1 dM=-0.00000250
 r=2.516611 d n=24 q=-1 dM=+0.00000089
 r=2.581989 d n=24 q=+1 dM=-0.00000040
 G=5.441398 /d n=6 S=+2 dM=-0.12325099
 G=9.424778 /d n=8 S=+2 dM=-0.00007604
 G=12.167336 /d n=24 S=+2 dM=-0.00000019
 ion sum=+0.19343325, G sum=-0.12332723
 M Ewald=1.76267477, from listed shells=1.76267479
 M averaged direct sum=1.76267477
zincblende: a = 2.309401 d, Omega = 3.079201 d^3
 r=1.000000 d n=4 q=-1 dM=+0.13557941
 r=1.632993 d n=12 q=+1 dM=-0.00390943
 r=1.914854 d n=12 q=-1 dM=+0.00030488
 r=2.309401 d n=6 q=+1 dM=-0.00000250
 r=2.516611 d n=12 q=-1 dM=+0.00000045
 G=4.712389 /d n=8 S=+1 dM=-0.12468115
 G=5.441398 /d n=6 S=+2 dM=-0.06162550
 G=9.023538 /d n=24 S=+1 dM=-0.00014161
 G=9.424778 /d n=8 S=+2 dM=-0.00003802
 G=11.859252 /d n=24 S=+1 dM=-0.00000011
 G=12.167336 /d n=24 S=+2 dM=-0.00000010
 ion sum=+0.13197280, G sum=-0.18648649
 M Ewald=1.63805505, from listed shells=1.63805507
 M averaged direct sum=1.63805505
largest change of M, eta=1.0,1.5,2.5 /d: 1e-15
rocksalt sharp spheres, radius 20 to 25 d: -17.642 to 16.034
rocksalt cube, 48 ions per edge: -E/pair = 1.739292 e^2/(4 pi eps0 d)
rocksalt M from cubes of 16 to 48 ions per edge: 1.747565
model distance d = 0.25 nm
e^2/(4 pi eps0 d) = 5.75986 eV
rocksalt: E per ion pair = -10.0657 eV
CsCl: E per ion pair = -10.1528 eV
zincblende: E per ion pair = -9.4350 eV
```
